# Why does a degenerately branched chain start as $t^2$ and end at a rate without $k_d$?

**Question.** A closed vessel holds a model gas A at 420 K and 10000 Pa. A radical chain turns A into a metastable intermediate M, and M slowly splits into new chain carriers. At low conversion my notes say that M first grows as $t^2$, and that the rate of the chain then settles at a value in which the splitting constant $k_d$ is absent. How can the constant of the step that feeds the chain drop out? Which constants matter when, and where are the crossovers?

---

**Short answer.** At the plateau, faster splitting makes carriers at a higher rate per M present but leaves proportionally less M. The two effects cancel, so $k_d$ does not set how high the plateau rate is. For slow splitting, $k_d\ll8\varepsilon w$ in the symbols defined below, it sets when the plateau is reached. For such $k_d$ and a small seed of M, the $t^2$ law holds in a window between an exponential start and the plateau.

## The model

The steps are

- propagation: $\mathrm{R^\bullet + A \to M + S^\bullet}$ with constant $k_p$, then $\mathrm{S^\bullet + B \to R^\bullet}$, so fast that $\mathrm{S^\bullet}$ can be left out of the balances;
- branching: M splits with constant $k_d$ and yields on average $2\varepsilon$ carriers $\mathrm{R^\bullet}$;
- termination: two $\mathrm{R^\bullet}$ give inert products, and carriers vanish at the rate $2k_t r^2$.

Here $r=[\mathrm{R^\bullet}]$, $m=[\mathrm M]$, and $w=k_p[\mathrm A]$ is the propagation frequency of one carrier. Low conversion means that $[\mathrm A]$, and hence $w$, is held constant. Uptake $U$ counts the A consumed by propagation. The balances are

$$\dot m = w r-k_d m,\qquad \dot r = 2\varepsilon k_d m-2k_t r^2 .$$

If $r$ keeps up with its source, $\dot r$ can be dropped and $r=\sqrt{\varepsilon k_d m/k_t}$. Then

$$\dot m=a\sqrt m-k_d m,\qquad a=w\sqrt{\varepsilon k_d/k_t}.$$

With $y=\sqrt m>0$ this is linear, $\dot y=\tfrac12(a-k_d y)$. For a seed $m_0=y_0^2$,

$$\sqrt m=\frac a{k_d}+\Big(y_0-\frac a{k_d}\Big)e^{-k_dt/2}\;\xrightarrow{\;y_0\to0\;}\;\frac a{k_d}\big(1-e^{-k_dt/2}\big).$$

The seed matters in principle: $m=0$ for all time also solves the equation. The growing solution is the limit of a vanishing positive seed.

## What dimensions alone say

The constant $a$ has the dimension concentration$^{1/2}$/time. In the quasi-steady equation with vanishing seed the available quantities are $a$, $k_d$ and $t$, so

$$m=\frac{a^2}{k_d^2}\,G(k_dt).$$

- **Early**, the loss $k_dm$ is dropped and $k_d$ survives only inside $a$. The one concentration that $a$ and $t$ can form is $a^2t^2$. This is the $t^2$ law; the solution supplies the factor $\tfrac14$.
- **Late**, time drops out, and the one rate that $a$ and $k_d$ can form is $a^2/k_d$. Since $a^2\propto k_d$, the splitting constant cancels.

In the full balances, put $r=\rho/k_t$ and $m=\mu/k_t$. Then $k_t$ disappears from the equations. Termination therefore sets the scale of the concentrations but no time scale, provided that the seeds are scaled too.

## Early and late, with corrections

Let $x=k_dt/2$. The propagation rate is $v=a\sqrt m$, and its integral is the uptake:

$$v=v_\infty(1-e^{-x}),\qquad U=\frac{2v_\infty}{k_d}\,(x-1+e^{-x}),\qquad v_\infty=\frac{a^2}{k_d}=\frac{\varepsilon k_p^2[\mathrm A]^2}{k_t}.$$

For $x\ll1$, expansion of the exponentials gives

$$m\simeq\frac{a^2t^2}4\Big(1-\frac{k_dt}2\Big),\qquad U\simeq\frac{a^2t^2}4\Big(1-\frac{k_dt}6\Big).$$

Intermediate and uptake share the leading term. They part at the next order, because some M has already split.

For $x\gg1$,

$$m\simeq\frac{v_\infty}{k_d}\,(1-2e^{-x}),\qquad U\simeq v_\infty\Big(t-\frac2{k_d}\Big).$$

The late uptake is a straight line delayed by $2/k_d$. The early and late forms of $m$ meet at $t=2/k_d$, and so do those of $v$.

The powers with which each parameter enters are:

| | $k_p$ | $[\mathrm A]$ | $\varepsilon$ | $k_t$ | $k_d$ | $t$ |
|---|---|---|---|---|---|---|
| early $m$ and $U$ | 2 | 2 | 1 | −1 | 1 | 2 |
| plateau $m$ | 2 | 2 | 1 | −1 | −1 | 0 |
| plateau $v$ | 2 | 2 | 1 | −1 | 0 | 0 |

The power of $k_d$ in $m$ changes sign, so at a fixed time $m$ has a maximum as a function of $k_d$. Setting the derivative of $(1-e^{-x})^2/x$ to zero gives $e^x=1+2x$, whose positive root is $x=$ 1.26.

## The lower edge of the $t^2$ window

At the very start carriers are too few for termination to balance their production, so $\dot r$ must be restored. With termination dropped, the balances are linear and have the growth rate

$$\lambda=\tfrac12\Big(-k_d+\sqrt{k_d^2+8\varepsilon k_dw}\Big).$$

For $k_d\ll8\varepsilon w$ this becomes $\lambda\simeq\lambda_0-k_d/2$ with $\lambda_0=\sqrt{2\varepsilon k_dw}$. For a small seed the start is exponential, not quadratic.

How does the quadratic law emerge? Keep termination and drop the loss $k_dm$ instead. Then

$$r=\frac{\varepsilon k_dw}{2k_t}\,t,\qquad m=\frac{a^2t^2}4+m_s,\qquad m_s=\frac w{4k_t}$$

satisfies both remaining equations, as substitution shows. It belongs to a start with $r=0$ and $m=m_s$. Relative to the $t^2$ term the offset is

$$\frac{4m_s}{a^2t^2}=\frac2{(\lambda_0t)^2}.$$

For this start the lower crossover lies at $t\sim1/\lambda_0$. The size of the seed decides what happens otherwise:

- **Small seed, $m_0\ll m_s$, no carriers at first.** While $t\ll1/k_d$, the linear stage is $m=m_0\cosh\lambda_0t$. In it the ratio of the dropped termination to the source stays below $m/(2m_s)$. Termination thus begins to matter near $m=m_s$, after about $\lambda_0^{-1}\operatorname{arcosh}(m_s/m_0)$. This delay grows logarithmically as the seed shrinks. The quasi-steady formula lacks it.
- **Large seed, $m_0\gg m_s$, but far below the plateau.** Carriers relax to their quasi-steady level in about $1/(4k_tr)$, which is a fraction $m_s/(2m_0)$ of the time $t_s=2\sqrt{m_0}/a$. Then $m\simeq(\sqrt{m_0}+at/2)^2$, which is linear in $t$ before $t_s$ and quadratic after it.

## When $k_d$ is large

The window needs $1/\lambda_0\ll2/k_d$, which is the condition $k_d\ll8\varepsilon w$ up to a numerical factor. Lowering $k_p$, $[\mathrm A]$ or $\varepsilon$ closes the window just as raising $k_d$ does.

For $k_d\gg8\varepsilon w$ the intermediate follows the carriers, $m\simeq wr/k_d$, and

$$\dot r\simeq2\varepsilon w\,r-2k_tr^2 .$$

This is logistic growth. The initial growth rate is $\lambda\simeq2\varepsilon w\,(1-2\varepsilon w/k_d)$, so to leading order $k_d$ has left the time scale as well. There is no $t^2$ stage.

The plateau survives in both regimes. Setting both full balances to zero gives $r_\infty=\varepsilon w/k_t$, and therefore $v_\infty=wr_\infty=\varepsilon w^2/k_t$, without the quasi-steady step. Small deviations from this point decay at rates $\mu$ that obey

$$\mu^2-(k_d+4\varepsilon w)\,\mu+2\varepsilon wk_d=0 .$$

Both roots are positive, so the plateau is stable. For $k_d\ll8\varepsilon w$ the slower one is $\mu\simeq\tfrac12k_d\,[1-k_d/(8\varepsilon w)]$, which recovers the exponential of the quasi-steady solution.

## Numbers at 420 K

The ideal-gas law gives $[\mathrm A]=$ 1.72 × 10¹⁸ cm⁻³. The rest are assumed parameters of the model: $k_p=$ 6 × 10⁻¹⁸ cm³/s, $k_t=$ 10⁻¹¹ cm³/s, $k_d=$ 10⁻⁴ s⁻¹ and $\varepsilon=$ 0.05. They give $w=$ 10.3 s⁻¹ and these scales:

- The regime boundary is $8\varepsilon w=$ 4.14 s⁻¹. It lies far above $k_d$, so the $t^2$ window is open.
- The start has $1/\lambda_0=$ 98.3 s and $m_s=$ 2.59 × 10¹¹ cm⁻³. An assumed seed of 10⁹ cm⁻³ would cost a delay of about 614 s.
- The upper crossover is $2/k_d=$ 2.00 × 10⁴ s.
- The plateau has $v_\infty=$ 5.35 × 10¹¹ cm⁻³ s⁻¹ and $m_\infty=$ 5.35 × 10¹⁵ cm⁻³, which is a fraction 0.00310 of $[\mathrm A]$.

Suppose each leading correction to $m$ may reach 0.1 in size. For the start at $m_s$, the offset then requires $t>$ 440 s, and the loss of M requires $t<$ 2000 s. That is the usable $t^2$ window.

The quasi-steady solution with vanishing seed gives:

| $t$ / s | $a^2t^2/4$ / cm⁻³ | $m$ / cm⁻³ | $U$ / cm⁻³ | $v/v_\infty$ |
|---|---|---|---|---|
| 1000 | 1.34 × 10¹³ | 1.27 × 10¹³ | 1.32 × 10¹³ | 0.0488 |
| 20000 | 5.35 × 10¹⁵ | 2.14 × 10¹⁵ | 3.94 × 10¹⁵ | 0.632 |
| 80000 | 8.56 × 10¹⁶ | 5.16 × 10¹⁵ | 3.23 × 10¹⁶ | 0.982 |

Two premises can be checked with the same formulas.

**Low conversion.** If a fraction $\xi=$ 0.02 of A may be used up, the late straight line gives

$$t_\xi=\frac{\xi[\mathrm A]}{v_\infty}+\frac2{k_d},$$

which is 8.44 × 10⁴ s. At that conversion the factor $[\mathrm A]^2$ in $v_\infty$ has fallen by a fraction $2\xi-\xi^2=$ 0.0396. The plateau is therefore reached before depletion changes it by more than this.

**Uptake by propagation.** New carriers appear at the rate $2\varepsilon k_dm$. Divided by $v$, this is $2\varepsilon(1-e^{-x})$, which tends to $2\varepsilon=$ 0.100. If making each new carrier cost one A, the plateau uptake rate would be larger by that fraction.

So, to your question: a change of $k_d$ within $k_d\ll8\varepsilon w$ moves the bend in the uptake curve and leaves its final slope alone. The early curvature measures $\varepsilon k_p^2k_d/k_t$ and the final slope measures $\varepsilon k_p^2/k_t$, each once $[\mathrm A]$ is known. The ratio of the early $\ddot U=a^2/2$ to the final $\dot U=a^2/k_d$ is $k_d/2$, which yields $k_d$ without any knowledge of the other constants.